# Why fixed voltage at both ends prevents Dyakonov-Shur growth

## What symmetry and dimensions allow

A gated electron channel of length $L$ carries electrons at drift speed $v_0$ from source ($x=0$) to drain ($x=L$). Long plasma waves move at speed $s$ relative to the electrons. Without friction, and with end conditions that introduce no further scale, every growth rate must have the form

$$\lambda=\frac{s}{L}\,F(M),\qquad M=\frac{v_0}{s}.$$

Disturbances vary as $e^{\lambda t}$, so $\mathrm{Re}\,\lambda>0$ means growth.

Now reverse time and reflect the channel, $t\to-t$ and $x\to L-x$. A velocity changes sign twice, so the drift is unchanged, and so are the friction-free equations below. The two end conditions change places, and $e^{\lambda t}$ becomes $e^{-\lambda t}$. Swapping the two conditions, taken as unchanged relations between the voltage and velocity disturbances, therefore reverses every growth rate. Moving a resistor from one end to the other is not such a swap, because time reversal would make its resistance negative. If both ends hold the voltage fixed, the swap changes nothing, and the set of $\lambda$ must equal its own negative.

Symmetry thus leaves two possibilities: purely oscillating modes, or growing modes paired with decaying ones. The wave reflections decide between them. In a uniform subsonic channel the modes oscillate without growth; unequal wave speeds alter their period, not their amplitude.

## Two speeds, no gain in transit

Let $U$ be the gate-to-channel voltage above threshold. The gate is close compared with the wavelength, so the electron density is $n=CU/e$, with $C$ the capacitance per area. Continuity and the friction-free force equation are

$$\partial_tU+\partial_x(Uv)=0,\qquad \partial_tv+v\,\partial_xv+\frac em\partial_xU=0.$$

The sign of the last term follows from the channel potential $V=V_{\rm gate}-V_{\rm th}-U$, with constant gate and threshold voltages: the force on an electron is $+e\,\partial_xV=-e\,\partial_xU$.

Write $U=U_0(1+a)$ and $v=v_0+sb$, with $s^2=eU_0/m$, and keep first-order terms. Continuity divided by $U_0$, and the force equation divided by $s$, give

$$a_t+v_0a_x+s\,b_x=0,\qquad b_t+v_0b_x+s\,a_x=0.$$

From here until numbers are inserted, lengths are in units of $L$ and times in units of $L/s$:

$$a_t=-(Ma+b)_x,\qquad b_t=-(Mb+a)_x. \tag{1}$$

Define $a_\pm=(a\pm b)/2$, so that $a=a_++a_-$ and $b=a_+-a_-$. Adding and subtracting the equations gives

$$\partial_ta_+=-(1+M)\,\partial_xa_+,\qquad \partial_ta_-=(1-M)\,\partial_xa_-.$$

Each wave is carried along without change of height. The downstream one takes a time $1/(1+M)$ to cross, the upstream one $1/(1-M)$. The round trip takes

$$T=\frac1{1+M}+\frac1{1-M}=\frac2{1-M^2}
\quad\longrightarrow\quad \frac{2Ls}{s^2-v_0^2}$$

in ordinary units. Any gain must come from the ends.

## The ends decide

Let $r_s=a_+/a_-$ be the reflection factor at the source and $r_d=a_-/a_+$ that at the drain. Following a signal from the source to the drain and back gives

$$a_+(0,t+T)=r_sr_d\,a_+(0,t).$$

For a mode, $e^{\lambda T}=r_sr_d$, hence

$$\lambda_n=\frac{\ln(r_sr_d)+2\pi in}{T}. \tag{2}$$

Fixed voltage means $a=a_++a_-=0$, so $r_s=r_d=-1$ and the product is $+1$. Every disturbance repeats after one round trip, and the frequencies are real:

$$\omega_n=\frac{2\pi n}{T}=\frac{n\pi(s^2-v_0^2)}{sL}.$$

The case $n=0$ is a uniform change of velocity with $a=0$. It persists without growing.

The cancellation is more general. Impose $\alpha a+\beta b=0$ with real constants and $\alpha\ne\pm\beta$. In terms of the waves this is $(\alpha+\beta)a_++(\alpha-\beta)a_-=0$, so

$$r_s=-\frac{\alpha-\beta}{\alpha+\beta},\qquad
r_d=-\frac{\alpha+\beta}{\alpha-\beta}. \tag{3}$$

The same condition at both ends gives $r_sr_d=1$, because the incoming and outgoing waves exchange roles between source and drain. Two fixed currents are as neutral as two fixed voltages.

**Fixed source voltage and fixed drain current.** The current disturbance is proportional to the first-order part of $(1+a)(M+b)$, which is $j=b+Ma$. Setting $j=0$ at the drain means $\alpha=M$, $\beta=1$, and (3) gives $r_d=(1+M)/(1-M)$. With $r_s=-1$ the product is negative and larger than one in magnitude. Its logarithm is $\ln[(1+M)/(1-M)]+i\pi$, so the growth rate in ordinary units is

$$\sigma=\frac{s^2-v_0^2}{2Ls}\ln\frac{s+v_0}{s-v_0}. \tag{4}$$

This is Dyakonov-Shur growth. The extra $i\pi$ moves the frequencies to half-odd multiples of $2\pi/T$. For small $M$ the logarithm is about $2M$ and $\sigma\approx v_0/L$. Exchanging the two conditions gives $r_s=(1-M)/(1+M)$ and $r_d=-1$: decay at the same rate, as the symmetry requires.

## Where the energy goes

Fixed voltage does not mean that no wave energy crosses an end. In units of $mn_0s^2$, the part of the energy density quadratic in the disturbances is

$$E=\tfrac12(a^2+b^2)+Mab.$$

The terms are voltage energy, kinetic energy, and the product of density change, drift and velocity change. Using (1),

$$E_t=(a+Mb)a_t+(b+Ma)b_t
=-\big[(a+Mb)(b+Ma)\big]_x.$$

The energy flux is therefore $S=hj$, with $h=a+Mb$ and $j=b+Ma$. Here $h$ is the disturbance of electrical plus kinetic energy per electron, in units of $ms^2$. Inserting the two waves,

$$h=(1+M)a_++(1-M)a_-,\qquad j=(1+M)a_+-(1-M)a_-,$$

$$S=(1+M)^2a_+^2-(1-M)^2a_-^2. \tag{5}$$

At a fixed-voltage end $a=0$, so $S=Mb^2$. This is the current disturbance $j=b$ times the change $h=Mb$ of kinetic energy per electron, and it flows into the channel at the source and out of it at the drain. Since $a_+^2=a_-^2$ there, the source multiplies the energy of a reflected pulse by $[(1+M)/(1-M)]^2$, and the drain multiplies it by the inverse. A fixed-current drain has $j=0$ and $S=0$: it returns all the energy, and the gain at the source survives.

The source condition matters as much. If $h$, rather than $U$, is fixed at the source, then $\alpha=1$, $\beta=M$ and $r_s=-(1-M)/(1+M)$. With a fixed-current drain the product is $-1$, and there is no growth. With a fixed-current drain, growth needs a source that feeds net wave energy into the channel, as a fixed-voltage source does by supplying the changing kinetic energy.

For two fixed voltages a second balance covers every superposition. Consider the positive quantity

$$N=\int_0^1\left(\frac{a_+^2}{1+M}+\frac{a_-^2}{1-M}\right)dx.$$

The wave equations give $\partial_t[a_+^2/(1+M)]=-\partial_xa_+^2$ and $\partial_t[a_-^2/(1-M)]=+\partial_xa_-^2$. Therefore

$$\frac{dN}{dt}=-\big[a_+^2-a_-^2\big]_0^1=-\big[ab\big]_0^1=0.$$

A growing mode would make $N$ grow, so the paired modes that symmetry alone permitted are excluded.

## How large: a 250 nm channel

Take rough values for a GaAs-based high-mobility transistor near 77 K: $L=250$ nm, a gate 15 nm from the electrons, $U_0=0.25$ V, $m=0.067\,m_e$, relative permittivity 12.9 and mobility 50,000 cm²/Vs. The drift speed is set to $1.5\times10^5$ m/s. Then $s=\sqrt{eU_0/m}=8.10\times10^5$ m/s and $M=0.185$.

The waves travel at $9.60\times10^5$ and $6.60\times10^5$ m/s and cross in 0.260 and 0.379 ps. The round trip is 0.639 ps, so the first fixed-voltage mode lies at $1/T=1.56$ THz. Eigenvalues computed directly from (1), without using reflection factors, have real parts of at most $2.6\times10^{-13}\,s/L$ in the range $|\lambda|<10\,s/L$, which is zero to rounding.

With the drain current fixed instead and all else unchanged, (4) gives

$$\sigma=\frac{\ln1.4545}{0.639\ {\rm ps}}=0.586\ {\rm ps}^{-1},$$

close to the small-$M$ estimate $v_0/L=0.60$ ps$^{-1}$. The frequency is 0.78 THz. Swapping the ends gives $-0.586$ ps$^{-1}$.

The energy account was tested by following a weak pulse through the nonlinear fluid equations. The pulse set out from mid-channel towards the drain, as a Gaussian of height $10^{-5}U_0$ and standard deviation $0.08L$. The source voltage was fixed in both runs. Relative to its initial value, the wave energy was:

| Drain condition | After drain | After source |
|---|---:|---:|
| Fixed voltage | 0.4725 | 0.9999 |
| Fixed current | 0.9997 | 2.1151 |

The predicted factors are $1.4545^{-2}=0.4727$ at a fixed-voltage drain and $1.4545^2=2.1155$ at the source. With fixed voltages the energy more than halves and is then restored, while $N$ changed by at most $4.5\times10^{-4}$ of its initial value.

## Friction turns fixed-voltage neutrality into decay

Let collisions remove momentum at the rate $1/\tau$, and define $g=L/(s\tau)$. Suppose first that a uniform driving force keeps the steady flow uniform. The second equation in (1) gains $-gb$. For waves $e^{ikx+\lambda t}$,

$$(\lambda+ikM)a=-ikb,\qquad(\lambda+ikM+g)b=-ika.$$

Multiplying the two and cancelling $ab$ gives $(\lambda+ikM)(\lambda+ikM+g)=-k^2$, or

$$(1-M^2)k^2+iM(2\lambda+g)k+\lambda^2+g\lambda=0.$$

Use $(2\lambda+g)^2=4(\lambda^2+g\lambda)+g^2$ in the discriminant. The two roots then satisfy

$$(1-M^2)^2(k_1-k_2)^2=-4(\lambda^2+g\lambda)-M^2g^2.$$

A voltage disturbance that vanishes at the source is $a\propto e^{ik_1x}-e^{ik_2x}$. It also vanishes at the drain if $k_1-k_2=2\pi n$. (A double root gives no mode: $(A+Bx)e^{ikx}$ cannot vanish at both ends unless it is zero.) With $\omega_n=n\pi(1-M^2)$ in scaled units,

$$\lambda^2+g\lambda+\omega_n^2+\tfrac14M^2g^2=0,$$

$$\lambda=-\frac g2\pm i\sqrt{\omega_n^2-\frac{g^2(1-M^2)}4}.$$

The quadratic has positive coefficients, so both roots decay, also when the square root is imaginary. The uniform-velocity mode, with $a=0$, decays at the rate $g$. This result is for fixed voltages only. With two fixed currents the total charge is conserved and one mode keeps $\lambda=0$. For the same condition $b=-\rho a$ at both ends, a single wave that obeys it everywhere has $\lambda=g\rho(\rho-M)/(1-\rho^2)$, which is positive for $M<\rho<1$; such a condition corresponds to a negative resistance at the drain.

In the example $\tau=m\mu/e=1.90$ ps, with $\mu$ the mobility, and the oscillating modes decay at $1/(2\tau)=0.263$ ps$^{-1}$. With a fixed drain current, growth survives at $0.324$ ps$^{-1}$.

A real channel has no uniform driving force. Friction tilts the steady voltage, here by 7.9 mV out of 250 mV, and the electrons speed up towards the drain. Solving for the modes of that flow changes the fixed-voltage rate to $-0.292$ ps$^{-1}$ and the fixed-current rate to $+0.316$ ps$^{-1}$.

The extra fixed-voltage damping of 0.029 ps$^{-1}$ can be estimated from (5). Since $Uv$ is constant and $s\propto U^{1/2}$, $M\propto U^{-3/2}$ rises by $\Delta M\approx0.009$ along the channel. The drain then removes slightly more energy than the source adds. If the energy flux of each wave is otherwise unaffected by the slow tilt, the amplitude loses a fraction of about $2\Delta M/(1-M^2)=0.019$ per trip, or 0.030 ps$^{-1}$. The agreement supports this reading.

## Contacts are not ideal voltage sources

Let $R$ be a contact's resistance multiplied by the channel width, and $z=RCs$. The electron charge flux towards the drain changes by $J_1=CU_0s(b+Ma)$. The channel potential changes by $-U_1$ and the conventional current by $-J_1$, so the electrical power leaving at the drain is $U_1J_1$. A passive resistor therefore requires $U_1=RJ_1$ at the drain and $U_1=-RJ_1$ at the source. In scaled form,

$$a=z(b+Ma)\ \text{(drain)},\qquad a=-z(b+Ma)\ \text{(source)}.$$

Collecting terms and using (3),

$$r_d=-\frac{1-z(1+M)}{1+z(1-M)},\qquad
r_s=-\frac{1-z(1-M)}{1+z(1+M)}. \tag{6}$$

Equal resistors are not the same mathematical condition at both ends, because the outward current has opposite sign. Each numerator in (6) can be paired with the other denominator. Since $|1-y|<1+y$ for positive $y$, the product is below one in magnitude, so equal resistors damp.

With an ideal source, $r_s=-1$, growth requires $|r_d|>1$. This needs $z(1+M)-1>1+z(1-M)$, or $zM>1$:

$$R>\frac1{Cv_0}=876\ \Omega\,\mu{\rm m}.$$

With a fixed-current drain and a resistive source, the neutral point satisfies

$$(1+M)[1-z(1-M)]=(1-M)[1+z(1+M)].$$

Expanding gives $2M=2z(1-M^2)$. Growth requires

$$R<\frac{M}{1-M^2}\,\frac1{Cs}=31\ \Omega\,\mu{\rm m},$$

where $1/(Cs)=162\ \Omega\,\mu$m. Both limits neglect friction, which narrows the two ranges of growth: requiring $\ln|r_sr_d|>gT/2$ moves them to about 1600 and 17 $\Omega\,\mu$m for the uniform flow; in the tilted flow the first is about 1650.

A rough contact value of 100 $\Omega\,\mu$m gives $z=0.617$, $r_d=-0.179$ and $r_s=-0.287$. Their product is 0.0514, and $\ln(0.0514)/0.639$ ps is about $-4.6$ ps$^{-1}$. With friction included, the slowest computed decay is $-4.9$ ps$^{-1}$ in the uniform flow and about $-4.85$ ps$^{-1}$ in the tilted flow. If the same source contact is kept and the drain current is fixed, the result is still decay, at $-1.6$ ps$^{-1}$. In this example ordinary contacts, modelled as frequency-independent resistors, suppress the Dyakonov-Shur growth as well. The mean free path, about 0.9 $\mu$m, exceeds $L$, and the low-frequency ballistic resistance $\pi h/(2e^2k_F)\approx150\ \Omega\,\mu$m, about 74 $\Omega\,\mu$m per contact, already lies above the source limit. A real contact's impedance at terahertz frequencies can differ from its low-frequency value, and this model does not compute it.

Leads also have reactance. For weak growth, and for a load that changes little over a frequency range as wide as the growth rate (no sharp resonance), the load can be evaluated at the real wave frequency, with complex $z$. For an ideal source, squaring $|r_d|>1$ gives

$$|1-z(1+M)|^2>|1+z(1-M)|^2.$$

After expansion, $4M|z|^2>4\,\mathrm{Re}\,z$. Since $\mathrm{Re}(1/z)=\mathrm{Re}\,z/|z|^2$, the drain load's conductance per width must satisfy

$$G<Cv_0. \tag{7}$$

A lossless inductor or capacitor in the drain lead has $G=0$ and permits growth in a friction-free channel. For small reactance, $z=iy$, the reflection gain is $\ln|r_d|\approx2My^2$, which vanishes as the voltage becomes truly fixed. Dividing it by $T$ gives the growth rate only if the load's own delay is short compared with $T$. For the lowest mode with a large drain capacitor the delay equals $T$ and the rate is half as large; the threshold (7) is unaffected, because $\lambda$ is purely imaginary there. Neutrality is thus a property of the ideal voltage condition, and a poor high-frequency ground at the drain can remove it.

## How the model compares with a real channel

The chosen dimensions and density, $1.19\times10^{12}$ cm$^{-2}$, suit a short high-mobility transistor; the material and contact values are rough. Contact resistance is the largest of the omissions whose effect on the rate is estimated here, moving the rate from zero to about $-5$ ps$^{-1}$ for 100 $\Omega\,\mu$m. That value lies near the matched load, so the figure is sensitive: about $-2$ ps$^{-1}$ for 50 and $-8$ ps$^{-1}$ for 150 $\Omega\,\mu$m. Finite gate distance multiplies the wave speed by 0.91 at $k=\pi/L$, typical of the 1.56 THz mode (about 0.95 for the 0.78 THz mode and 0.8 near 4 THz), and Fermi pressure by about 1.12 in the collisionless estimate at fixed density. The relation $n=CU/e$ leaves out the Fermi energy's share of the gate voltage; if the 0.25 V includes it, the effective $1/C$ is 17% larger, the density falls to about $1.0\times10^{12}$ cm$^{-2}$ and the speed factor to about 1.04. A rough 5% mass increase from band curvature lowers the speed by about 2.5%; this counts the Fermi energy only, and confinement energy adds a percent or two to the mass. The Fermi-level estimates assume one occupied subband. In a single GaAs heterojunction at this density and 77 K about a tenth of the electrons can occupy the second subband, which lowers the Fermi energy by a few meV.

The electron-electron collision time, estimated as $\hbar E_F/(k_BT)^2$ at 77 K with $E_F$ the Fermi energy, is 0.63 ps (a gate-screened golden-rule lifetime gives 0.43 to 0.58 ps, depending on layer thickness), which gives $\omega\tau_{ee}\approx6$ for the 1.56 THz mode and about 3 for the 0.78 THz mode. The electrons are therefore not in the collision-dominated regime that a fluid description assumes. The gate force still provides most of the restoring force, but the rates should be read as model estimates. Viscosity adds roughly 0.07 ps$^{-1}$ of damping. These figures take the electrons at the lattice temperature. Friction deposits about 7.5 meV per electron in one transit, against 1.7 meV of thermal energy at 77 K, and can heat the electrons to 110 to 145 K in mid-channel, depending on phonon cooling. The same formulas then give 0.2 to 0.3 ps, $\omega\tau_{ee}\approx2$ to 3 and 1 to 1.6 for the two modes, and 0.1 to 0.2 ps$^{-1}$ of viscous damping. Small-angle collisions relax stress slowly and work the other way, so the viscous rate is uncertain by a factor of two or more.

An electron at the front of the drifting distribution has 74 meV. Emitting an optical phonon of roughly 36 meV leaves it with about 38 meV. At the back of the distribution, where electrons move against the drift, states are filled only up to $m(v_F-v_0)^2/2\approx20$ meV, with $v_F=4.7\times10^5$ m/s the Fermi speed. An empty final state therefore exists even at zero temperature, and friction exceeds the low-field mobility estimate. A rough golden-rule estimate for a displaced Fermi distribution gives a differential phonon friction of 0.8 to 1.0 ps$^{-1}$ at this drift, against about 0.1 ps$^{-1}$ at low field, which is enough to cancel the fixed-current growth, narrowly at the lower end: growth stops when the total friction rate reaches about 1.17 ps$^{-1}$, and the lower estimate gives about 1.2 ps$^{-1}$. (The 78.5 meV in the output is the threshold for a distribution without drift, so it does not apply here.) The field due to the channel charge alone, 0.17 MV/cm, is below a rough breakdown scale of a few tenths of a MV/cm; dopant charge and the gate contact barrier can make the field near the gate larger. Estimated gate tunnelling is about $2\times10^{-5}$ ps$^{-1}$ for an assumed triangular barrier with the channel mass, starting 0.25 eV above the Fermi level and falling to it across the 15 nm, and a few $10^{-4}$ ps$^{-1}$ for 0.15 eV, negligible in both cases.

## What to do about it

To seek growth, hold the source voltage through a low impedance and give the drain a conductance well below $Cv_0$ **at the plasma frequency**. A constant-current supply at zero frequency does not ensure this, because pads and leads may short the drain at terahertz frequencies. The shunt capacitance must be small too: with an ideal source and friction at the stated mobility, a lossless drain capacitance above about 1.3 fF/$\mu$m in the tilted flow (1.4 in the uniform flow), against $CL=1.9$ fF/$\mu$m for the channel, stops the growth although $G=0$. The gain must also exceed friction and viscosity: here (4) leaves about 0.3 ps$^{-1}$ after friction at the stated low-field mobility, before contact loss and before the extra optical-phonon friction at this drift, which can use up that margin.

To avoid growth, provide passive terminations with $|r_sr_d|<1$ at every real frequency, not only at the first mode. In the friction-free model this suffices: the product is analytic and bounded for $\mathrm{Re}\,\lambda>0$, so its magnitude there cannot exceed its largest value on the imaginary axis, whereas growth needs $|e^{\lambda T}|>1$. Checking only the mode frequencies is not enough, because a sharply resonant load can absorb at exactly those frequencies and still leave a mode growing. Low-impedance, slightly resistive ends do this while lead inductance is negligible. Equal impedances at both ends always do, inductive or not, because the pairing argument after (6) also holds for complex $z$ with positive real part. A series inductance at the drain makes $|r_d|$ approach $(1+M)/(1-M)$ for higher modes: with 10 $\Omega\,\mu$m at each end and 20 pH $\mu$m at the drain and no inductance at the source, the first mode decays but modes from about 4 THz up grow at roughly 0.1 ps$^{-1}$ after friction and before viscosity, in a range where the close-gate approximation is already weakening. With friction included, adding 5 pH $\mu$m at the source removes this growth. Raising the drift alone does not destabilise a uniform channel with ideal fixed voltages while $v_0<s$. With friction the flow must stay subsonic everywhere, and in the example it reaches the local wave speed at the drain once $M\approx0.61$ at the source. That value keeps the low-field friction and means $4.9\times10^5$ m/s, beyond the ballistic limit of about $2.8\times10^5$ m/s ($M\approx0.35$) at this density; a steady friction rate of 1.3 ps$^{-1}$ would lower it to $M\approx0.46$. At $v_0>s$ both waves move downstream, the source needs two conditions and the drain none, and the argument no longer applies. It also does not cover large waves, whose crests steepen.

The numerical output below lists the computed values.

## Table of computed values

```
Length 250 nm, gate distance 15 nm
Overdrive 0.25 V, mass 0.067 m_e
Relative permittivity 12.9
Mobility 50000 cm2/Vs, temperature 77 K
Electron density 1.188e+12 cm^-2
Wave speed s 8.1011e+05 m/s, drift v0 1.50e+05 m/s, M 0.1852
Downstream speed 9.6011e+05, upstream 6.6011e+05 m/s
Transit downstream 0.2604 ps, upstream 0.3787 ps
Round trip T 0.6391 ps
Scaled rate unit s/L 3.2404 1/ps
-- no friction, ideal ends --
Fixed V both ends: f1 1.5647 THz
  largest |growth rate| found 2.6e-13 s/L
Fixed V source, fixed I drain: rate +0.5862 1/ps, f 0.7823 THz
Ends swapped: rate -0.5862 1/ps
-- pulse in the nonlinear equations, one round trip --
(1+M)/(1-M) = 1.4545, squared 2.1155, inverse square 0.4727
Fixed V both: amplitude factor +0.9999
  energy after drain 0.4725, after source 0.9999
  largest change of conserved N 4.5e-04 (relative)
Fixed I drain: amplitude factor -1.4543
  energy after drain 0.9997, after source 2.1151
-- friction --
Relaxation time 1.9047 ps, scaled friction g 0.1620
Fixed V both, uniform flow: rate -0.2625 1/ps
Fixed V both, true tilted flow: -0.2919 1/ps
Fixed I drain, uniform: +0.3237 1/ps
Fixed I drain, tilted: +0.3161 1/ps
Steady voltage drop 7.90 mV
-- terminal resistance times width --
Wave impedance 1/(C s) 162.1 ohm um
Drain load needed for growth 875.5 ohm um
Source load that stops fixed-I growth, no friction 31.1 ohm um
Rough contact 100 ohm um: both contacts, slowest rate -4.915 1/ps
  same source contact, fixed I drain: -1.629 1/ps
-- other neglected effects --
Finite gate distance: wave speed factor 0.913
Fermi pressure (collisionless): speed factor 1.120
Fermi energy 42.5 meV, kT 6.64 meV
Electron-electron time, rough 0.63 ps, omega*time 6.2
Viscous damping, rough 0.070 1/ps
Front electron energy 73.7 meV; phonon emission needs 78.5 meV
Nonparabolic mass increase, rough 4.9 %
Gate field 0.167 MV/cm, channel field 0.30 kV/cm
Gate tunnelling rate, rough 1.8e-05 1/ps
```
